# The proton–hydride ion pair as a heavy Rydberg system: test program

```python
"""Heavy Rydberg system H+ H-: estimates from the Coulomb attraction.

Result under test (atomic units), B = binding below the ion-pair limit:
  nu = sqrt(mu/(2B)), spacing D = 2B/nu, period T = 2 pi/D.
mu: reduced mass; nu: effective principal number; J: rotational number.
A hard wall at WALL models the unknown inner region. It removes a fraction
f of the Kepler period, so D -> D/(1-f) and T -> T(1-f) for J = 0.
The radial equation is solved on a uniform grid in x = sqrt(r), with
u(r) = sqrt(x) phi(x):
  -phi'' + [(4J(J+1)+3/4)/x^2 - 8 mu - 4 mu alpha/r^3] phi
      = E 8 mu x^2 phi,
where alpha is the polarizability of the hydride ion.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

CM = pc["hartree-inverse meter relationship"][0] / 100.0
PS = pc["atomic unit of time"][0] * 1e12
EV = pc["Hartree energy in eV"][0]
M = pc["proton-electron mass ratio"][0]
mu = M * (M + 2) / (2 * M + 2)
WALL = 10.0          # bohr, model parameter
ALPHA = 200.0        # atomic units, rough size for the hydride ion
AFFINITY = 0.75      # eV, rough size for the hydrogen atom
POINTS = 60000


def eff_number(B, mass=mu):
    return np.sqrt(mass / (2 * B))


def spacing(B, mass=mu):
    return 2 * B / eff_number(B, mass)


def period(B, mass=mu):
    return 2 * np.pi / spacing(B, mass)


def missing_fraction(B):
    eta = np.arccos(1 - 2 * B * WALL)
    return (eta - np.sin(eta)) / np.pi


def count_levels_below(B, J):
    """Pure Coulomb problem: number of levels with energy below -B."""
    h = 1.3 / np.sqrt(B) / (POINTS + 1)
    x = h * np.arange(1, POINTS + 1)
    diag = (2 / h**2 + (4 * J * (J + 1) + 0.75) / x**2
            - 8 * mu + 8 * mu * B * x**2)
    off_squared = 1 / h**4
    count, pivot = 0, float("inf")
    for d in diag.tolist():
        pivot = d - off_squared / pivot
        if pivot < 0:
            count += 1
    return count


def wall_levels(B, J, alpha=0.0, window=0.06):
    """Energies within a relative window around -B, wall at WALL."""
    x = np.linspace(np.sqrt(WALL), 1.25 / np.sqrt(B), POINTS + 2)
    h = x[1] - x[0]
    x = x[1:-1]
    r = x**2
    weight = 8 * mu * r
    diag = (2 / h**2 + (4 * J * (J + 1) + 0.75) / r
            - 8 * mu - 4 * mu * alpha / r**3) / weight
    off = -1 / h**2 / np.sqrt(weight[:-1] * weight[1:])
    return eigh_tridiagonal(diag, off, eigvals_only=True, select="v",
                            select_range=(-B * (1 + window),
                                          -B * (1 - window)))


# Reduced mass is almost half the mass of a hydrogen atom.
assert abs(mu / ((M + 1) / 2) - 1) < 1e-6

# Coulomb levels: bracket level n between nu = n - 0.05 and n + 0.05.
for n, J in [(100, 0), (317, 0), (317, 132)]:
    below = count_levels_below(mu / (2 * (n - 0.05)**2), J)
    above = count_levels_below(mu / (2 * (n + 0.05)**2), J)
    assert below == n - J - 1 and above == n - J, (n, J, below, above)

# Period from the classical integral of dr/v.
bindings_cm = [10.0, 100.0, 1000.0, 10000.0]
for b in bindings_cm:
    B = b / CM
    integral = quad(lambda s: 1 / np.sqrt(2 * B * (1 / s - 1) / mu),
                    0, 1, limit=200)[0]
    assert abs(2 * integral / B / period(B) - 1) < 1e-6

# Centred level difference exceeds the local spacing by 1/(2 nu^2).
B = 1000.0 / CM
nu_e = eff_number(B, 1.0)
difference_e = 0.5 / (nu_e - 0.5)**2 - 0.5 / (nu_e + 0.5)**2
excess_e = difference_e / spacing(B, 1.0) - 1
assert abs(excess_e * 2 * nu_e**2 - 1) < 0.02

# Wall model: each diagonalized gap against the corrected spacing.
gap_report = {}
for b in (1000.0, 10000.0):
    E = wall_levels(b / CM, 0)
    assert len(E) >= 3
    gaps = np.diff(E)
    middle = -(E[1:] + E[:-1]) / 2
    predicted = spacing(middle) / (1 - missing_fraction(middle))
    assert np.max(np.abs(gaps / predicted - 1)) < 5e-4
    k = np.argmin(np.abs(middle - b / CM))
    gap_report[b] = (middle[k] * CM, gaps[k] * CM,
                     spacing(middle[k]) * CM, predicted[k] * CM)

# Wave packet of wall-model levels: time of first return.
E = wall_levels(B, 0)
population = np.exp(-0.5 * ((E + B) / (0.01 * B))**2)
population /= population.sum()


def return_probability(t):
    return abs(np.sum(population * np.exp(-1j * (E + B) * t)))**2


best = minimize_scalar(lambda q: -return_probability(q * period(B)),
                       bounds=(0.9, 1.1), method="bounded",
                       options={"xatol": 1e-7})
return_time = best.x * period(B)
f = missing_fraction(B)
assert abs(return_time / (period(B) * (1 - f)) - 1) < 1.5e-3
assert -best.fun > 0.9

# Angular momentum that keeps the ions outside the wall radius.
a = 1 / (2 * B)
L_min = np.sqrt(mu * WALL * (2 - WALL / a))
closest = brentq(lambda r: 1 / r - L_min**2 / (2 * mu * r**2) - B, 1, a)
assert abs(closest - WALL) < 1e-6

# J = 200: integer nu without polarization, shifted nu with it.
J_high = 200
E_plain = wall_levels(B, J_high)
nu_plain = eff_number(-E_plain[np.argmin(np.abs(E_plain + B))])
assert abs(nu_plain - round(nu_plain)) < 0.02
E_pol = wall_levels(B, J_high, ALPHA)
B_pol = -E_pol[np.argmin(np.abs(E_pol + B))]
nu_pol = eff_number(B_pol)
defect_solved = np.ceil(nu_pol) - nu_pol
a_pol = 1 / (2 * B_pol)
one_minus_e2 = J_high * (J_high + 1) / (mu * a_pol)
mean_r4 = (1 + (1 - one_minus_e2) / 2) / (a_pol**4 * one_minus_e2**2.5)
defect_formula = ALPHA / 2 * mean_r4 / spacing(B_pol)
assert abs(defect_solved / defect_formula - 1) < 0.10
r_near = a_pol * (1 - np.sqrt(1 - one_minus_e2))


def crossing(N, affinity_ev):
    """Radius where -1/R meets the flat H(1s)+H(N) curve."""
    depth = 1 / (2 * N**2) - affinity_ev / EV
    return brentq(lambda R: -1 / R + depth, 1.0, 1e5)


for N in (2, 3, 4):
    assert abs(crossing(N, AFFINITY)
               * (1 / (2 * N**2) - AFFINITY / EV) - 1) < 1e-8
assert 1 / (2 * 5**2) < AFFINITY / EV   # N = 5 lies above the ion pair

print(f"proton mass: {M:.5f} electron masses")
print(f"reduced mass mu: {mu:.4f} electron masses")
print(f"sqrt(mu): {np.sqrt(mu):.3f}")
print(f"Rydberg constant of the ion pair: {mu / 2 * CM:.5e} cm^-1")
print(f"1 hartree: {CM:.3f} cm^-1; atomic time unit: {PS:.6e} ps")
print("H+ H- at given binding (f = missing fraction, 10 bohr wall):")
for b in bindings_cm:
    Bb = b / CM
    print(f" B={b:.0f} cm^-1: B={Bb:.5e} hartree, nu={eff_number(Bb):.2f}")
    print(f"   spacing={spacing(Bb) * CM:.4g} cm^-1,"
          f" period={period(Bb) * PS:.4g} ps")
    print(f"   outer turning point={1 / Bb:.5g} bohr,"
          f" f={100 * missing_fraction(Bb):.3g} percent")
print("Electron (mass 1) at B=1000 cm^-1:")
print(f"   nu={nu_e:.3f}, spacing={spacing(B, 1.0) * CM:.2f} cm^-1,"
      f" period={period(B, 1.0) * PS:.4f} ps")
print(f"   centred difference exceeds spacing by {100*excess_e:.3f} percent")
print("Wall model, J=0, diagonalized gap nearest the stated binding:")
for b, (mid, gap, simple, corrected) in gap_report.items():
    print(f" near {b:.0f} cm^-1: gap centre at binding {mid:.2f} cm^-1")
    print(f"   gap={gap:.4f}, simple={simple:.4f},"
          f" corrected={corrected:.4f} cm^-1")
print("Wave packet at 1000 cm^-1, energy spread 10 cm^-1, wall model:")
print(f"   first return={return_time * PS:.4f} ps,"
      f" T(1-f)={period(B) * (1 - f) * PS:.4f} ps")
print(f"   return probability={-best.fun:.4f}")
print(f"L for closest approach 10 bohr at 1000 cm^-1: {L_min:.1f} hbar")
print(f"J=200 without polarization: nu={nu_plain:.3f}")
print(f"J=200 with rough polarizability {ALPHA:.0f} a.u.: nu={nu_pol:.3f}")
print(f"   closest approach={r_near:.1f} bohr")
print(f"   defect solved={defect_solved:.3f}, formula={defect_formula:.3f}")
print(f"Covalent crossings, rough affinity {AFFINITY} eV:")
print(f"   N=2: {crossing(2, AFFINITY):.0f} bohr,"
      f" N=3: {crossing(3, AFFINITY):.0f} bohr")
print(f"   N=4: {crossing(4, 0.745):.0f} to {crossing(4, 0.755):.0f} bohr"
      " for affinity 0.745 to 0.755 eV")
print("verified")
```

Output:

```
proton mass: 1836.15267 electron masses
reduced mass mu: 918.5761 electron masses
sqrt(mu): 30.308
Rydberg constant of the ion pair: 1.00802e+08 cm^-1
1 hartree: 219474.631 cm^-1; atomic time unit: 2.418884e-05 ps
H+ H- at given binding (f = missing fraction, 10 bohr wall):
 B=10 cm^-1: B=4.55634e-05 hartree, nu=3174.93
   spacing=0.006299 cm^-1, period=5295 ps
   outer turning point=21947 bohr, f=0.000413 percent
 B=100 cm^-1: B=4.55634e-04 hartree, nu=1004.00
   spacing=0.1992 cm^-1, period=167.4 ps
   outer turning point=2194.7 bohr, f=0.0131 percent
 B=1000 cm^-1: B=4.55634e-03 hartree, nu=317.49
   spacing=6.299 cm^-1, period=5.295 ps
   outer turning point=219.47 bohr, f=0.419 percent
 B=10000 cm^-1: B=4.55634e-02 hartree, nu=100.40
   spacing=199.2 cm^-1, period=0.1674 ps
   outer turning point=21.947 bohr, f=15.5 percent
Electron (mass 1) at B=1000 cm^-1:
   nu=10.476, spacing=190.92 cm^-1, period=0.1747 ps
   centred difference exceeds spacing by 0.457 percent
Wall model, J=0, diagonalized gap nearest the stated binding:
 near 1000 cm^-1: gap centre at binding 997.59 cm^-1
   gap=6.3028, simple=6.2766, corrected=6.3029 cm^-1
 near 10000 cm^-1: gap centre at binding 9991.05 cm^-1
   gap=235.2399, simple=198.9354, corrected=235.2669 cm^-1
Wave packet at 1000 cm^-1, energy spread 10 cm^-1, wall model:
   first return=5.2753 ps, T(1-f)=5.2731 ps
   return probability=0.9890
L for closest approach 10 bohr at 1000 cm^-1: 132.4 hbar
J=200 without polarization: nu=316.999
J=200 with rough polarizability 200 a.u.: nu=317.684
   closest approach=24.6 bohr
   defect solved=0.316, formula=0.311
Covalent crossings, rough affinity 0.75 eV:
   N=2: 10 bohr, N=3: 36 bohr
   N=4: 258 to 285 bohr for affinity 0.745 to 0.755 eV
verified
```
